# Thermionic Emission Across the Edge of a Two-Dimensional Parabolic Semiconductor: verification in Python

```python
"""Thermionic emission across a straight edge into a 2D parabolic band.
Result under test, current per edge length:
    J = q g sqrt(m) (kT)^(3/2) exp(-phi/kT) / ((2 pi)^(3/2) hbar^2)
q: elementary charge, g: spin times valley degeneracy, m: effective mass
along the edge, phi: barrier top above the metal Fermi level, T: temperature.
The law is compared with momentum-space quadrature and channel sums.
Internal units are SI; 1 A/m equals 1 uA/um.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import airy, expit

q, kB, hbar, h, m0 = sc.e, sc.k, sc.hbar, sc.h, sc.m_e
nodes, weights = np.polynomial.legendre.leggauss(240)


def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b, tol)


def edge_quadrature(T, barrier, mass_tensor, g, transmit=None):
    """Current per length and sheet density from the definition."""
    kT = kB * T
    inv = np.linalg.inv(mass_tensor)
    kmax = np.sqrt(80 * kT * np.linalg.eigvalsh(mass_tensor)[-1]) / hbar
    k = (0.5 * kmax * (nodes + 1))[:, None]
    wk = (0.5 * kmax * weights)[:, None]
    # This half-plane of directions is exactly the set with v_x > 0.
    angle = np.arctan2(inv[0, 1], inv[0, 0]) + 0.5 * np.pi * nodes[None, :]
    wa = 0.5 * np.pi * weights[None, :]
    kx, ky = k * np.cos(angle), k * np.sin(angle)
    vx = hbar * (inv[0, 0] * kx + inv[0, 1] * ky)
    energy = 0.5 * hbar**2 * (inv[0, 0] * kx**2 + 2 * inv[0, 1] * kx * ky
                              + inv[1, 1] * ky**2)
    occupied = expit(-(barrier + energy) / kT)
    measure = g * k * wk * wa / (4 * np.pi**2)
    passed = 1.0
    if transmit is not None:
        passed = transmit(0.5 * hbar**2 * kx**2 * inv[0, 0])
    current = q * np.sum(measure * vx * occupied * passed)
    return current, 2 * np.sum(measure * occupied)


def bulk_quadrature(T, barrier, mass, g):
    """Current per area for an isotropic bulk band."""
    kmax = np.sqrt(80 * mass * kB * T) / hbar
    k = (0.5 * kmax * (nodes + 1))[:, None]
    wk = (0.5 * kmax * weights)[:, None]
    cosine, wc = 0.5 * (nodes + 1)[None, :], 0.5 * weights[None, :]
    f = expit(-(barrier + hbar**2 * k**2 / (2 * mass)) / (kB * T))
    return q * g / (4 * np.pi**2) * np.sum(
        wk * wc * k**2 * (hbar * k * cosine / mass) * f)


def prefactor(T, mass, g):
    return (q * g * np.sqrt(mass) * (kB * T)**1.5
            / ((2 * np.pi)**1.5 * hbar**2))


def edge_law(T, barrier, mass, g):
    return prefactor(T, mass, g) * np.exp(-barrier / (kB * T))


# Worked example: rough values for an edge-contacted MoS2 monolayer.
T, mass, g = 300.0, 0.5 * m0, 4
phi, bending, length = 0.30 * q, 0.20 * q, 20e-9
mobility, permittivity = 50e-4, 4.0 * sc.epsilon_0
metal_depth, metal_mass = 5.0 * q, m0
kT = kB * T
field = bending / (q * length)
iso = mass * np.eye(2)

# Main law and the density-times-velocity reading.
J0, density = edge_quadrature(T, phi, iso, g)
close(J0, edge_law(T, phi, mass, g), 2e-5)
v_emit = J0 / (q * density)
close(v_emit, np.sqrt(kT / (2 * np.pi * mass)), 2e-5)
close(density, g * mass * kT / (2 * np.pi * hbar**2)
      * np.exp(-phi / kT), 2e-5)

# Explicit sum over transverse channels of a finite periodic edge.
width = 2e-6
ky = 2 * np.pi * np.arange(-2000, 2001) / width
channel_energy = hbar**2 * ky**2 / (2 * mass)
J_channels = q * g / h * kT * np.sum(
    np.log1p(np.exp(-(phi + channel_energy) / kT))) / width
close(J_channels, J0, 1e-6)

# Powers of temperature and mass, with the Boltzmann factor removed.
T_low, T_high = 200.0, 400.0


def temperature_power(flux):
    a = flux(T_low) * np.exp(phi / (kB * T_low))
    b = flux(T_high) * np.exp(phi / (kB * T_high))
    return np.log(b / a) / np.log(T_high / T_low)


power_2d = temperature_power(lambda t: edge_quadrature(t, phi, iso, g)[0])
power_3d = temperature_power(lambda t: bulk_quadrature(t, phi, mass, g))
mass_2d = np.log2(edge_quadrature(T, phi, 2 * iso, g)[0] / J0)
J_bulk = bulk_quadrature(T, phi, mass, g)
mass_3d = np.log2(bulk_quadrature(T, phi, 2 * mass, g) / J_bulk)
for value, target in ((power_2d, 1.5), (power_3d, 2.0),
                      (mass_2d, 0.5), (mass_3d, 1.0)):
    close(value, target, 1e-3)
close(J_bulk, q * g * mass * kT**2 * np.exp(-phi / kT)
      / (4 * np.pi**2 * hbar**3), 2e-5)

# Fermi statistics, tested where the Boltzmann law fails.
J_deg = edge_quadrature(T, -kT, iso, g)[0]
fermi_factor = float(mp.re(-mp.polylog(mp.mpf(3) / 2, -mp.e)))
close(J_deg, prefactor(T, mass, g) * fermi_factor, 1e-7)
degeneracy_shift = J0 / edge_law(T, phi, mass, g) - 1
close(degeneracy_shift, -np.exp(-phi / kT) / 2**1.5, 1e-3)

# Tilted anisotropic mass.
light, heavy, tilt = 0.15 * m0, 1.2 * m0, np.pi / 6
rotation = np.array([[np.cos(tilt), -np.sin(tilt)],
                     [np.sin(tilt), np.cos(tilt)]])
tensor = rotation @ np.diag([light, heavy]) @ rotation.T
J_tilt = edge_quadrature(T, phi, tensor, g)[0]
close(J_tilt, edge_law(T, phi, tensor[1, 1], g), 2e-5)
edge_ratio = (edge_quadrature(T, phi, np.diag([light, heavy]), g)[0]
              / edge_quadrature(T, phi, np.diag([heavy, light]), g)[0])
close(edge_ratio, np.sqrt(heavy / light), 1e-5)


# Bias and zero-bias contact resistance.
def net_current(volt):
    return edge_quadrature(T, phi - q * volt, iso, g)[0] - J0


J_forward = net_current(0.05)
close(J_forward, J0 * np.expm1(q * 0.05 / kT), 1e-4)
resistance = 2e-3 / (net_current(1e-3) - net_current(-1e-3))
close(resistance, kT / (q * J0), 1e-3)

# Sum of slab subbands approaches the bulk law.
thickness = 50e-9
subbands = (hbar * np.pi * np.arange(1, 71) / thickness)**2 / (2 * mass)
J_slab = sum(edge_quadrature(T, phi + e, iso, g)[0] for e in subbands)
wavelength = h / np.sqrt(2 * np.pi * mass * kT)
slab_ratio = J_slab / (J_bulk * thickness)
close(slab_ratio, 1 - wavelength / (2 * thickness), 2e-5)

# Barrier extracted from Arrhenius plots with the two prefactor powers.
temps = np.linspace(250, 350, 11)
currents = np.array([edge_quadrature(t, phi, iso, g)[0] for t in temps])
beta = q / (kB * temps)
barrier_right = -np.polyfit(beta, np.log(currents / temps**1.5), 1)[0]
barrier_wrong = -np.polyfit(beta, np.log(currents / temps**2), 1)[0]
close(barrier_right, phi / q, 1e-4)
assert abs(barrier_wrong - (phi - kT / 2) / q) < 5e-4


# Transmission from a metal band onto a linear potential ramp.
def ramp_scales(F):
    energy = ((hbar * q * F)**2 / (2 * mass))**(1 / 3)
    return energy, energy / (q * F)


def incident_amplitudes(psi, slope, excess):
    km = np.sqrt(2 * metal_mass * (metal_depth + phi + excess)) / hbar
    shift = metal_mass * slope / (1j * km * mass)
    return km, 0.5 * (psi + shift), 0.5 * (psi - shift)


def ramp_transmission(excess, F):
    """excess: normal energy relative to the barrier top."""
    scale, ell = ramp_scales(F)
    ai, aip, bi, bip = airy(-excess / scale)
    km, incoming, reflected = incident_amplitudes(
        bi + 1j * ai, -(bip + 1j * aip) / ell, excess)
    trans = metal_mass / (np.pi * ell * mass * km * abs(incoming)**2)
    assert np.all(abs(trans + abs(reflected / incoming)**2 - 1) < 1e-8)
    return trans


# Direct integration of the Schroedinger equation, 20 meV below the top.
scale, ell = ramp_scales(field)
test_excess = -0.02 * q
z0 = -test_excess / scale
k_far = 10.0
solution = solve_ivp(lambda x, y: [y[1], (z0 - x) * y[0]],
                     (z0 + k_far**2, 0),
                     [1 + 0j, 1j * k_far - 1 / (4 * k_far**2)],
                     method="DOP853", rtol=1e-9, atol=1e-11)
km, incoming, _ = incident_amplitudes(
    solution.y[0, -1], solution.y[1, -1] / ell, test_excess)
trans_direct = (k_far / (ell * mass)) / (km * abs(incoming)**2 / metal_mass)
close(trans_direct, ramp_transmission(test_excess, field), 1e-4)


def thermal_average(temp, transmit, below=True):
    """Mean transmission factor and its part from below the top."""
    x = 20 * (nodes + 1)
    kt = kB * temp
    above = np.sum(20 * weights * np.exp(-x) * transmit(x * kt))
    tunnel = 0.0
    if below:
        span = bending / kt
        y = 0.5 * span * (nodes + 1)
        tunnel = np.sum(0.5 * span * weights * np.exp(y)
                        * transmit(-y * kt))
    return above + tunnel, tunnel


def local_power(transmit, below=True):
    a = thermal_average(290, transmit, below)[0]
    b = thermal_average(310, transmit, below)[0]
    return 1.5 + np.log(b / a) / np.log(310 / 290)


def on_ramp(excess):
    return ramp_transmission(excess, field)


theta, tunnel_part = thermal_average(T, on_ramp)
J_over = edge_quadrature(T, phi, iso, g, on_ramp)[0]
close(J_over / J0, theta - tunnel_part, 1e-4)
power_ramp = local_power(on_ramp)
weak_field = 0.2 * field
theta_weak, tunnel_weak = thermal_average(
    T, lambda e: ramp_transmission(e, weak_field))


# Abrupt step without a ramp: transmission from the velocity ratio.
def step_transmission(excess, depth):
    ratio = np.sqrt(excess / mass * metal_mass / (depth + phi + excess))
    return 4 * ratio / (1 + ratio)**2


power_step = local_power(lambda e: step_transmission(e, metal_depth), False)
power_deep = local_power(lambda e: step_transmission(e, 5e4 * q), False)
assert abs(power_deep - 2.0) < 0.01
assert 1.5 < power_step < 2.0

# Drift and diffusion on the ramp, finite differences against the formula.
v_diff = mobility * field / (1 - np.exp(-bending / kT))
diffusion_factor = 1 / (1 + theta * v_emit / v_diff)
cells = 500
step = length / cells
drift, spread = mobility * field, mobility * kT / q / step
left, right = drift / 2 + spread, drift / 2 - spread
matrix, source = np.zeros((cells + 1, cells + 1)), np.zeros(cells + 1)
inject = theta * v_emit
matrix[0, 0], matrix[0, 1], source[0] = left + inject, right, inject
for i in range(1, cells):
    matrix[i, i - 1:i + 2] = [-left, left - right, right]
matrix[cells, cells] = 1.0
profile = np.linalg.solve(matrix, source)
close(1 - profile[0], diffusion_factor, 1e-3)
J_corrected = J0 * theta * diffusion_factor

# Image lowering from the maximum of the potential, x in nm, energy in eV.
image = q / (16 * np.pi * permittivity) * 1e9
top = minimize_scalar(lambda x: field * 1e-9 * x + image / x,
                      bounds=(0.1, 20), method="bounded",
                      options={"xatol": 1e-8})
lowering = top.fun
close(lowering, np.sqrt(q * field / (4 * np.pi * permittivity)), 1e-6)

# Nonparabolic band E(1 + alpha E) and a small spin splitting.
alpha, splitting = 1.0 / q, 0.003 * q
a = alpha * kT
nonparabolic = (quad(lambda e: np.sqrt(e * (1 + a * e)) * np.exp(-e),
                     0, 60)[0]
                / quad(lambda e: np.sqrt(e) * np.exp(-e), 0, 60)[0])
close(nonparabolic, 1 + 0.75 * a, 1e-3)
spin_factor = (edge_quadrature(T, phi, iso, g / 2)[0]
               + edge_quadrature(T, phi + splitting, iso, g / 2)[0]) / J0
close(spin_factor, 0.5 * (1 + np.exp(-splitting / kT)), 1e-4)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", T, "K")
show("effective mass", mass / m0, "m0")
show("degeneracy g", g)
show("barrier phi", phi / q, "eV")
show("thermal energy kT", kT / q * 1e3, "meV")
show("phi/kT", phi / kT)
show("Boltzmann factor", np.exp(-phi / kT))
show("A2", prefactor(1.0, mass, g), "A/(m K^1.5)")
show("A2 T^1.5", prefactor(T, mass, g), "uA/um")
show("J0 by quadrature", J0 * 1e3, "nA/um", 6)
show("J0 by formula", edge_law(T, phi, mass, g) * 1e3, "nA/um", 6)
show("J0 by channel sum", J_channels * 1e3, "nA/um", 6)
show("density at barrier top", density * 1e-4, "cm^-2")
show("emission velocity", v_emit * 100, "cm/s")
for t in (200.0, 400.0):
    show(f"J0 at {t:.0f} K", edge_quadrature(t, phi, iso, g)[0] * 1e3,
         "nA/um")
show("contact resistance times width", resistance, "Mohm um")
show("net current at +0.05 V", J_forward * 1e3, "nA/um")
show("temperature power, sheet", power_2d, digits=5)
show("temperature power, bulk", power_3d, digits=5)
show("mass power, sheet", mass_2d, digits=5)
show("mass power, bulk", mass_3d, digits=5)
show("bulk current density, same m g phi", J_bulk * 1e-4, "A/cm2")
show("thermal wavelength", wavelength * 1e9, "nm")
show("slab thickness", thickness * 1e9, "nm")
show("slab sum / (bulk law times thickness)", slab_ratio, digits=5)
show("barrier from T^1.5 plot, 250-350 K", barrier_right, "eV", 5)
show("barrier from T^2 plot, 250-350 K", barrier_wrong, "eV", 5)
show("Fermi factor for E_F one kT above band edge", fermi_factor)
show("relative degeneracy correction", degeneracy_shift)
print(f"anisotropic masses: {light/m0:.2f} and {heavy/m0:.2f} m0")
show("current ratio, heavy/light mass along edge", edge_ratio)
show("M_yy at 30 degree tilt", tensor[1, 1] / m0, "m0")
show("band bending", bending / q, "eV")
show("ramp length", length * 1e9, "nm")
show("field", field * 1e-8, "MV/cm")
show("metal band depth below E_F", metal_depth / q, "eV")
show("transmission factor Theta", theta)
show("part of Theta from tunnelling", tunnel_part)
show("weaker field", weak_field * 1e-8, "MV/cm")
show("Theta at weaker field", theta_weak)
show("tunnelling part at weaker field", tunnel_weak)
show("local T power at 300 K with ramp", power_ramp)
show("local T power at 300 K, abrupt step", power_step)
show("local T power, very deep metal band", power_deep)
show("mobility", mobility * 1e4, "cm2/Vs")
show("diffusion velocity", v_diff * 100, "cm/s")
show("diffusion factor", diffusion_factor)
show("J0 with Theta and diffusion", J_corrected * 1e3, "nA/um")
show("relative permittivity", permittivity / sc.epsilon_0)
show("image lowering", lowering * 1e3, "meV")
show("distance of barrier top from metal", top.x, "nm")
show("nonparabolicity alpha", alpha * q, "1/eV")
show("nonparabolic current factor", nonparabolic)
show("spin splitting", splitting / q * 1e3, "meV")
show("spin-splitting current factor", spin_factor)
print("checks complete")
```

Printed output:

```
temperature: 300 K
effective mass: 0.5 m0
degeneracy g: 4
barrier phi: 0.3 eV
thermal energy kT: 25.85 meV
phi/kT: 11.6
Boltzmann factor: 9.125e-06
A2: 0.1267 A/(m K^1.5)
A2 T^1.5: 658.2 uA/um
J0 by quadrature: 6.00627 nA/um
J0 by formula: 6.00629 nA/um
J0 by channel sum: 6.00627 nA/um
density at barrier top: 9.854e+07 cm^-2
emission velocity: 3.804e+06 cm/s
J0 at 200 K: 0.009876 nA/um
J0 at 400 K: 168.2 nA/um
contact resistance times width: 4.303 Mohm um
net current at +0.05 V: 35.54 nA/um
temperature power, sheet: 1.4999
temperature power, bulk: 1.9999
mass power, sheet: 0.5
mass power, bulk: 1
bulk current density, same m g phi: 98.69 A/cm2
thermal wavelength: 6.086 nm
slab thickness: 50 nm
slab sum / (bulk law times thickness): 0.93914
barrier from T^1.5 plot, 250-350 K: 0.3 eV
barrier from T^2 plot, 250-350 K: 0.2873 eV
Fermi factor for E_F one kT above band edge: 1.576
relative degeneracy correction: -3.226e-06
anisotropic masses: 0.15 and 1.20 m0
current ratio, heavy/light mass along edge: 2.828
M_yy at 30 degree tilt: 0.9375 m0
band bending: 0.2 eV
ramp length: 20 nm
field: 0.1 MV/cm
metal band depth below E_F: 5 eV
transmission factor Theta: 0.5501
part of Theta from tunnelling: 0.2315
weaker field: 0.02 MV/cm
Theta at weaker field: 0.3254
tunnelling part at weaker field: 0.03157
local T power at 300 K with ramp: 0.9481
local T power at 300 K, abrupt step: 1.902
local T power, very deep metal band: 1.999
mobility: 50 cm2/Vs
diffusion velocity: 5.002e+06 cm/s
diffusion factor: 0.705
J0 with Theta and diffusion: 2.33 nA/um
relative permittivity: 4
image lowering: 60 meV
distance of barrier top from metal: 3 nm
nonparabolicity alpha: 1 1/eV
nonparabolic current factor: 1.019
spin splitting: 3 meV
spin-splitting current factor: 0.9452
checks complete
```
